# Effective sheet resistance of a two-dimensional checkerboard channel

## The question

A thin conducting channel is divided into square tiles of side $a$, coloured like an infinite checkerboard. The two tile types have isotropic sheet resistances $R_1=100\ \Omega$ and $R_2=400\ \Omega$ (per square). There is no magnetic field. Transport is steady, linear and local, which requires $a$ to be much larger than the carrier mean free path, and the tile edges add no resistance.

Let $V$ be the electrochemical potential divided by the carrier charge. With this choice, built-in steps between tiles of different carrier density drive no current. Write $s=1/R$ for the local sheet conductance, $\mathbf E=-\nabla V$, and $\mathbf j=s\mathbf E$ for the current per unit width. Angle brackets denote an average over one period of the board, and $Q(x,y)=(-y,x)$ is the quarter turn.

## (a) Effective conductance

**Define the effective sheet conductance of the board and show that it is a single number, independent of the current direction.**

*Answer.* Steady conduction obeys

$$\partial_xE_y-\partial_yE_x=0,\qquad \nabla\cdot\mathbf j=0 ,$$

with the tangential part of $\mathbf E$ and the normal part of $\mathbf j$ continuous at tile edges. For a prescribed mean field, $V=-\langle\mathbf E\rangle\cdot\mathbf r+\phi$ with $\phi$ periodic. The effective conductance $S$ is defined by $\langle\mathbf j\rangle=S\langle\mathbf E\rangle$.

One identity is used repeatedly. If $\phi$ is periodic and $\nabla\cdot\mathbf j=0$, then $\mathbf j\cdot\nabla\phi=\nabla\cdot(\phi\,\mathbf j)$. Its integral over a period vanishes, because the fluxes through opposite sides cancel and the normal current is continuous inside. Hence

$$\langle\mathbf j\cdot\mathbf E\rangle=\langle\mathbf j\rangle\cdot\langle\mathbf E\rangle, \tag{1}$$

even when $\mathbf j$ and $\mathbf E$ belong to different solutions.

Two solutions with the same mean field differ by $\delta\mathbf E$ with $\langle\delta\mathbf E\rangle=0$. Equation (1) gives $\langle s|\delta\mathbf E|^2\rangle=0$, so $\delta\mathbf E=0$: the solution is unique and $S$ is well defined.

For two solutions $A$ and $B$, equation (1) also gives

$$\langle\mathbf E_A\rangle\cdot S\langle\mathbf E_B\rangle=\langle s\,\mathbf E_A\cdot\mathbf E_B\rangle .$$

The right side is unchanged when $A$ and $B$ are exchanged, so $S$ is symmetric. A quarter turn about a tile centre maps the board onto itself, so $S$ commutes with $Q$. A $2\times2$ matrix that commutes with $Q$ has the form $\alpha I+\beta Q$, and symmetry requires $\beta=0$. Thus $S=s_*I$. In a magnetic field the local conductance acquires a Hall part proportional to $Q$, and this symmetry argument no longer applies.

## (b) The dual problem

**Let $\mathbf E'=c\,Q\mathbf j$ and $\mathbf j'=Q\mathbf E/c$, with $c$ a constant resistance. Show that these fields also describe steady conduction, and choose $c$ so that the new material is the board with its two tile types exchanged.**

*Answer.* In components, $\mathbf E'=c(-j_y,\,j_x)$ and $\mathbf j'=(-E_y,\,E_x)/c$. Therefore

$$\partial_xE'_y-\partial_yE'_x=c\,(\partial_xj_x+\partial_yj_y)=0,$$

$$\nabla\cdot\mathbf j'=\frac1c(-\partial_xE_y+\partial_yE_x)=0 .$$

At an edge with unit normal $\mathbf n$ and tangent $\mathbf t=Q\mathbf n$, a rotation preserves scalar products, so $\mathbf t\cdot\mathbf E'=c\,Q\mathbf n\cdot Q\mathbf j=c\,\mathbf n\cdot\mathbf j$. Since $Q^2=-1$, we have $\mathbf n=-Q\mathbf t$, and $\mathbf n\cdot\mathbf j'=-\mathbf t\cdot\mathbf E/c$. Both are continuous. The two interface conditions have exchanged roles.

The local law follows from $\mathbf E=\mathbf j/s$ and $Q\mathbf j=\mathbf E'/c$:

$$\mathbf j'=\frac1c\,Q\frac{\mathbf j}{s}=\frac{1}{c^2s}\,\mathbf E' .$$

The new conductance is $s'=1/(c^2s)$. Choosing $c^2=1/(s_1s_2)=R_1R_2$ gives $s'=s_1s_2/s$, which equals $s_2$ where $s=s_1$, and $s_1$ where $s=s_2$.

## (c) The effective sheet resistance

**Find the effective sheet resistance of the board.**

*Answer.* Average the dual fields, using $\langle\mathbf E\rangle=\langle\mathbf j\rangle/s_*$:

$$\langle\mathbf j'\rangle=\frac1cQ\langle\mathbf E\rangle=\frac{1}{c\,s_*}Q\langle\mathbf j\rangle=\frac{1}{c^2s_*}\langle\mathbf E'\rangle .$$

The exchanged board therefore has effective conductance

$$s_*'=\frac{s_1s_2}{s_*}. \tag{2}$$

The exchanged board is also the original board shifted by one tile. A shift does not alter an average over a period, so $s_*'=s_*$. Then $s_*^2=s_1s_2$. The positive root applies because equation (1) makes $s_*|\langle\mathbf E\rangle|^2=\langle s|\mathbf E|^2\rangle$ positive. With $R_*=1/s_*$,

$$R_*=\sqrt{R_1R_2}=\sqrt{100\times400}\ \Omega=200\ \Omega .$$

If $R_1=R_2$ this returns the common value. If $R_2\to\infty$ at fixed $R_1$, $R_*$ grows without limit, although half the area still conducts: the conducting tiles touch only at points.

A direct finite-element solution of the equations in (a), which makes no use of duality, gives 199.497, 199.874 and 199.969 Ω with 16, 32 and 64 cells along a tile side, refined towards the tile edges. The successive changes are 0.377 and 0.094 Ω, a ratio close to 4, as for an error proportional to the square of the cell size. Extrapolation on that basis gives 200.000 Ω. The approach is from below because, by equation (1), the true field minimises $\langle s|\mathbf E|^2\rangle$ at fixed mean field, so an approximate potential overestimates the conductance.

## (d) Is equal area enough?

**Find the effective sheet resistance of equal-width stripes of the two materials, for current across and along them. What does duality say about a square array of square islands that fill half the area?**

*Answer.* Across the stripes the current density is uniform and the voltages add: $R=(100+400)/2=250\ \Omega$. Along them the field is uniform and the currents add:

$$R=\frac{2}{1/100+1/400}\ \Omega=160\ \Omega .$$

Neither is 200 Ω, so equal area is not sufficient. Stripes do map onto themselves under exchange and a shift, but they are not isotropic. The rotation in the dual problem turns current across the stripes into current along them, so duality fixes only the product, $250\times160=200^2$.

The island array is isotropic by the quarter-turn argument, so equation (2) holds. Exchange, however, turns 100 Ω islands in a 400 Ω matrix into 400 Ω islands in a 100 Ω matrix, and no shift undoes that. Duality again fixes only a product. The field solution gives 213.85 Ω and 187.01 Ω for the two cases. Their product is $3.9992\times10^4\ \Omega^2$, which is 0.02% below $R_1R_2$; the difference is mesh error, about 0.02 Ω in each value.

The result in (c) thus rests on two properties: isotropy, and an effective conductance unchanged by exchange of the materials.

## (e) Fields and power in the tiles

**For an applied mean field $\mathbf E_0$, find the mean field in each tile type and the share of the power dissipated in each.**

*Answer.* Let $\mathbf E_1$ and $\mathbf E_2$ be the mean fields in the two types. Each type fills half the area, so

$$\tfrac12(\mathbf E_1+\mathbf E_2)=\mathbf E_0,\qquad \tfrac12(s_1\mathbf E_1+s_2\mathbf E_2)=s_*\mathbf E_0 .$$

Substitute $\mathbf E_2=2\mathbf E_0-\mathbf E_1$ in the second equation. With $s_1=10$ mS, $s_2=2.5$ mS and $s_*=5$ mS,

$$\mathbf E_1=\frac{2(s_*-s_2)}{s_1-s_2}\mathbf E_0=\frac{2\times2.5}{7.5}\mathbf E_0=\tfrac23\mathbf E_0,\qquad \mathbf E_2=\tfrac43\mathbf E_0 .$$

The field solution gives 0.6669 and 1.3331. The mean current densities are in the ratio $s_1E_1:s_2E_2=2:1$.

The power cannot be found from these means alone, because the field varies inside a tile. Instead, change $s_1$ slightly at fixed $\mathbf E_0$ in $s_*E_0^2=\langle s|\mathbf E|^2\rangle$:

$$E_0^2\,\delta s_*=\langle\delta s\,|\mathbf E|^2\rangle+2\langle\mathbf j\cdot\delta\mathbf E\rangle .$$

The last term vanishes by equation (1), since $\langle\delta\mathbf E\rangle=0$. The first term on the right is $(\delta s_1/s_1)P_1$, where $P_1$ is the contribution of type 1 to the mean power per unit area. Hence

$$P_1=s_1\frac{\partial s_*}{\partial s_1}E_0^2=s_1\cdot\frac12\sqrt{\frac{s_2}{s_1}}\,E_0^2=\tfrac12s_*E_0^2 .$$

Each tile type dissipates half the power, whatever the contrast. The field solution gives a share of 0.5002 for the 100 Ω tiles.

## (f) How large must the board be?

**A square of $N\times N$ whole tiles has electrodes along its left and right sides and insulating top and bottom sides. What does duality say about its resistance?**

*Answer.* On an insulating side $\mathbf n\cdot\mathbf j=0$, so $\mathbf t\cdot\mathbf E'=0$: it becomes an electrode. On an electrode $\mathbf t\cdot\mathbf E=0$, so $\mathbf n\cdot\mathbf j'=0$: it becomes insulating. If the original carries current $I$ at voltage $U$, the dual has, in magnitude,

$$U'=\int E'_y\,dy=c\int j_x\,dy=cI,\qquad I'=\int j'_y\,dx=\frac1c\int E_x\,dx=\frac Uc .$$

Its resistance is $U'/I'=c^2I/U=R_1R_2/R$.

The dual sample has exchanged colours and electrodes at top and bottom. Turn it by $90^\circ$ to bring the electrodes back to left and right. Number the tiles $(m,n)$ from 0 to $N-1$; the turn sends $(m,n)$ to $(N-1-n,\,m)$. The colour depends on whether the index sum is even or odd, and the new sum has the parity of $m+n+N-1$.

For even $N$ the turn exchanges the colours again and restores the original sample. Then $R=R_1R_2/R$, so $R=200\ \Omega$ even for $N=2$. The field solution, with 20 cells per tile side, gives 199.84, 199.78 and 199.75 Ω for $N=2,4,6$, low by at most 0.13%, on the side required by the minimum principle.

For odd $N$ the turn keeps the colours, and duality relates the two possible colourings by $R\tilde R=R_1R_2$. With 100 Ω tiles at the corners, the computed values for $N=1,3,5$ are 100.00, 188.19 and 195.71 Ω. The opposite colouring gives 212.13 and 203.89 Ω for $N=3,5$. On this mesh the values for $N=3$ and 5 are low by 0.2 to 0.3 Ω. The deviation from 200 Ω is about 6% for $N=3$ and 2% for $N=5$.

## (g) The tile corners

**Find how the field behaves close to a point where four tiles meet, and decide whether the power there is finite.**

*Answer.* Use polar coordinates about the corner, with $\theta=0$ along the diagonal of a type-1 tile. Seek $V=r^qf(\theta)$; Laplace's equation in each tile gives $f''=-q^2f$. The surroundings are symmetric under reflection in both diagonals, so modes can be sorted by parity. Take $V$ even about $\theta=0$ and odd about $\theta=\pi/2$:

$$f=A\cos q\theta\ \ (|\theta|<\tfrac\pi4),\qquad f=B\sin q(\tfrac\pi2-\theta)\ \ (\tfrac\pi4<\theta<\tfrac{3\pi}4).$$

Continuity of $V$ and of $s\,\partial_\theta V$ at $\theta=\pi/4$ requires

$$A\cos\tfrac{\pi q}4=B\sin\tfrac{\pi q}4,\qquad s_1A\sin\tfrac{\pi q}4=s_2B\cos\tfrac{\pi q}4 .$$

Dividing the second by the first gives

$$\tan^2\frac{\pi q}{4}=\frac{s_2}{s_1}=\frac{R_1}{R_2}=\frac14,\qquad q=\frac4\pi\arctan\frac12=0.590 .$$

Exchanging the parities exchanges $s_1$ and $s_2$ and gives $q=1.41$. Modes with equal parity about both diagonals have $q\ge2$, apart from a constant potential, which carries no field. The smallest exponent, 0.590, controls the corner whenever its mode is present. If the mean field is exactly perpendicular to the type-1 diagonal at a corner, reflection symmetry removes that mode; the exponent there is 1.41 and the field vanishes at the corner.

When the 0.590 mode is present, as it is for a mean field along the tile sides, the field varies as $r^{q-1}=r^{-0.41}$ and diverges. The power within radius $r$ varies as $\int_0^r\rho^{2q-2}\rho\,d\rho\propto r^{2q}$ and is finite, so the averages used above exist. The growth of power around the corners in the field solution gives $q=0.591$.

## (h) A gallium nitride channel

**Apply the result to a 1 mm square of $20\times20$ tiles in a GaN-channel electron gas at 300 K, with a mean field of 10 V/cm. Take rough densities of $3.5\times10^{13}$ and $1.0\times10^{13}\ \mathrm{cm^{-2}}$ for the 100 and 400 Ω tiles. Which neglected effects matter most?**

*Answer.* The mobilities follow from $\mu=1/(enR)$:

$$\mu_1=\frac{1}{1.602\times10^{-19}\times3.5\times10^{13}\times100}\approx1.8\times10^3\ \mathrm{cm^2/Vs},$$

and likewise $\mu_2\approx1.6\times10^3\ \mathrm{cm^2/Vs}$. Since $N=20$ is even, the ideal resistance is 200 Ω. The sheet current is $(10\ \mathrm{V/cm})/(200\ \Omega)=5.0$ mA/mm, and the mean tile fields are 6.7 and 13.3 V/cm.

The tile side is 50 µm. The mean free path $\hbar\sqrt{2\pi n}\,\mu/e$ is at most about 170 nm, or 0.3% of that, so local transport is a good description except close to tile edges and corners. About 0.2% of the power is dissipated within one mean free path of the corners.

The geometry is more delicate. If the 100 Ω tiles grow by 0.5 µm on every edge, they join at the corners and the field solution gives 192 Ω. If the 400 Ω tiles grow instead, it gives 208 Ω. An edge error of 1% of the tile side thus moves the result by about 4%.

The other effects are estimated only in order of magnitude:

- Assigning every tile edge the full ballistic (Sharvin) resistance of the 400 Ω material, about 50 Ω µm, would add about 1 Ω for evenly spread current and roughly 2 Ω with crowding at the corners. This is an upper estimate for a clean density step, whose extra resistance is smaller.
- Two contacts of 0.2 Ω mm each add 0.4 Ω for evenly spread current, and about 0.5 Ω here, because more current enters through the 100 Ω tiles.
- A stray perpendicular field of 0.1 T changes the resistance by a fraction of order $(\mu B)^2\approx3\times10^{-4}$.
- The mean power density, 0.5 W/cm², causes a temperature drop of about 0.007 K across a 400 µm substrate of thermal conductivity 300 W/mK; heating of the mount beneath it is left out.

Temperature of use outweighs all of these. If both mobilities fall as $T^{-2}$, a rough law, at fixed densities, then at 425 K both tile resistances, and with them $R_*$, rise by $(425/300)^2\approx2$, to about 400 Ω. The square-root rule still holds, with the tile values taken at that temperature.

The tile values are illustrative, not measured. The 100 Ω tile is optimistic for a single GaN channel at 300 K, where the mobility usually falls at densities as high as $3.5\times10^{13}\ \mathrm{cm^{-2}}$. The mean free path and ballistic estimates assume one occupied subband, which may not hold at that density. The example describes a low-field test structure. In a transistor under high drain bias the linear law fails: at 10 kV/cm, $\mu_1E$ would be $1.8\times10^7$ cm/s, above a rough saturation velocity of $1.5\times10^7$ cm/s. The 200 Ω result does not apply there. The numerical output below lists the values used.

## Numbers as computed

```
tile sheet resistances: 100 and 400 ohm
duality result sqrt(R1 R2): 200.000 ohm
field solution, 16 cells per tile side: 199.497 ohm
field solution, 32 cells per tile side: 199.874 ohm
field solution, 64 cells per tile side: 199.969 ohm
shift at last mesh doubling: 0.094 ohm
extrapolated field solution: 200.000 ohm
mean field in 100-ohm tiles / applied: 0.6669
mean field in 400-ohm tiles / applied: 1.3331
power share of 100-ohm tiles: 0.5002
corner exponent q, formula: 0.5903
corner exponent q, field solution: 0.5913
board 100/200 ohm: solved 141.41 ohm, root 141.42 ohm
board 100/900 ohm: solved 299.62 ohm, root 300.00 ohm
anisotropic pattern, off-diagonal/diagonal: 0.097
anisotropic pattern, duality-law error: 5.6e-04
stripes, current across: 250.00 ohm
stripes, current along: 160.00 ohm
100-ohm square islands, half the area: 213.85 ohm
400-ohm square islands, half the area: 187.01 ohm
1x1 tiles, 100-ohm corner tile at origin: 100.00 ohm
2x2 tiles, 100-ohm corner tile at origin: 199.84 ohm
3x3 tiles, 100-ohm corner tile at origin: 188.19 ohm
4x4 tiles, 100-ohm corner tile at origin: 199.78 ohm
5x5 tiles, 100-ohm corner tile at origin: 195.71 ohm
6x6 tiles, 100-ohm corner tile at origin: 199.75 ohm
3x3 tiles, 400-ohm corner tile at origin: 212.13 ohm
5x5 tiles, 400-ohm corner tile at origin: 203.89 ohm
tile side: 50 um; sample side: 1 mm
densities (rough): 3.5e+13, 1.0e+13 cm^-2
mobilities: 1783, 1560 cm2/Vs
mean applied field: 10 V/cm
mean sheet current: 5.00 mA/mm
mean tile fields: 6.67, 13.33 V/cm
mean free paths: 174, 81 nm
longest mean free path / tile side: 0.0035
Fermi energies (mass 0.2 m_e): 0.419, 0.120 eV
smaller Fermi energy / kT at 300 K: 4.6
ballistic interface resistance: 51.2 ohm um
same, per tile edge: 1.02 ohm
power share within a mean free path of corners: 1.9e-03
edge displacement: 0.5 um
100-ohm tiles grown by it: 191.81 ohm
400-ohm tiles grown by it: 208.17 ohm
two contacts at 0.2 ohm mm (rough): 0.40 ohm
(mobility*B)^2 at 0.1 T: 3.2e-04
corner field gain at one mean free path (rough): 10
corner drift speed / 1.5e+07 cm/s (rough): 0.012
mean power density: 0.50 W/cm2
heating through 400 um at 300 W/mK (rough): 0.0067 K
at 425 K, mobility ~ T^-2 (rough): 401 ohm
```
